Auger activation energies in the conduction and heavy-hole bands

**Question**

A direct-gap semiconductor has isotropic parabolic bands with extrema at the zone centre. The gap is Eg = 0.80 eV, the electron mass is m_c = 0.05 and the heavy-hole mass is m_h = 0.50, both in units of the free-electron mass. In Auger recombination an electron and a hole recombine and give the released energy to a third carrier instead of to a photon. Two such processes are considered.

CHCC: the third carrier is an electron, which is excited within the conduction band.

CHHH: the third carrier is a heavy hole, which is excited within the heavy-hole band.

Kinetic energies ε are positive and measured from the edge of the carrier's own band. In parts (a) to (e) the carriers are nondegenerate, no phonon takes part, and all wavevectors are small enough for reciprocal-lattice vectors to play no role. At 300 K, kT = 0.02585 eV.

**(a) Write the conservation laws for both processes in terms of electrons and holes. Explain why neither process can occur with all three initial carriers at rest.**

*Answer.* Take CHCC first. Electrons with wavevectors k₁ and k₂ are initially in the conduction band. One ends in an empty valence state k_v, the other in a high conduction state k'. Measured from the valence-band top, the valence state has energy −ħ²k_v²/2m_h, and a conduction state has energy Eg + ε. Hence

k₁ + k₂ = k_v + k'

(Eg + ε₁) + (Eg + ε₂) = −ħ²k_v²/2m_h + (Eg + ε').

The hole is the absence of the electron at k_v, so its wavevector is k_h = −k_v and its kinetic energy is ε_h = ħ²k_v²/2m_h. Moving k_v and ε_h to the left gives

k₁ + k₂ + k_h = k'

Eg + ε₁ + ε₂ + ε_h = ε'.

In CHHH a conduction electron k_e and a valence electron from a deep state k_d fill two empty valence states k_v1 and k_v2:

k_e + k_d = k_v1 + k_v2

(Eg + ε_e) − ε' = −ε_h1 − ε_h2.

Here ε' is the energy of the deep state below the band top, which is the kinetic energy of the hole left behind. With k_h1 = −k_v1, k_h2 = −k_v2 and k' = −k_d these become

k_e + k_h1 + k_h2 = k'

Eg + ε_e + ε_h1 + ε_h2 = ε'.

Both processes have the same form: three carriers enter, one leaves, and the energy Eg is added to the kinetic energy.

If all three initial carriers were at rest, momentum conservation would give k' = 0 and so ε' = 0, while energy conservation would demand ε' = Eg. The final carrier needs momentum in order to hold the energy, and the initial carriers must supply it. Supplying it costs kinetic energy, and the least such cost is the activation energy.

**(b) Let the initial carriers have masses m₁, m₂, m₃ with sum M, let the final carrier have mass m_f, and let the released energy be Q. Find the least total initial kinetic energy, E_a, and describe the motion of the carriers at this minimum.**

*Answer.* Let P = k₁ + k₂ + k₃ be the total wavevector. Write each wavevector as a share of P in proportion to mass, plus a remainder:

k_i = (m_i/M) P + q_i.

Summing over i gives P = P + Σq_i, so Σq_i = 0. The total initial kinetic energy K is then

K = Σ ħ²k_i²/2m_i
= (ħ²/2) [ P² Σm_i/M² + (2/M) P·Σq_i + Σ q_i²/m_i ].

The first sum is P²/M and the middle term vanishes. Therefore

K = U + ε_rel, with U = ħ²P²/2M and ε_rel = Σ ħ²q_i²/2m_i ≥ 0.

U is the energy of the common motion and ε_rel that of the relative motion. The final carrier takes the whole wavevector P, so

ε' = ħ²P²/2m_f = (M/m_f) U.

Energy conservation, Q + K = ε', becomes Q + U + ε_rel = (M/m_f) U. With r = M/m_f − 1, which is positive because M > m_f in both processes,

U = (Q + ε_rel)/r

K = U + ε_rel = Q/r + (1 + 1/r) ε_rel.

The coefficient of ε_rel is positive, so K is least when ε_rel = 0:

E_a = Q/r = Q m_f/(M − m_f).

At the minimum every q_i is zero, so ħk_i/m_i = ħP/M for each carrier: all three move with one common velocity. Relative motion would cost energy without adding to the total momentum. The final carrier has velocity ħP/m_f, which is M/m_f times the common initial velocity.

**(c) Evaluate E_a for the two processes. Find how the energy is shared among the initial carriers, and explain the difference between the results. What happens when m_h → ∞, and when m_h = m_c?**

*Answer.* In both processes Q = Eg. For CHCC, M = 2m_c + m_h and m_f = m_c. For CHHH, M = m_c + 2m_h and m_f = m_h. In each case M − m_f = m_c + m_h, so

E_a(CHCC) = Eg m_c/(m_c + m_h) = 0.80 × 0.05/0.55 = 0.073 eV

E_a(CHHH) = Eg m_h/(m_c + m_h) = 0.80 × 0.50/0.55 = 0.73 eV.

Their ratio is m_h/m_c = 10 and their sum is Eg.

With a common velocity, each carrier's kinetic energy is proportional to its mass, ε_i = (m_i/M) E_a. In CHCC, M = 0.60, so each electron brings 0.0727 × 0.05/0.60 = 0.0061 eV and the hole brings 0.0606 eV. In CHHH, M = 1.05, so each hole brings 0.346 eV and the electron 0.035 eV. A numerical minimisation of K over three free vector wavevectors, subject to the conservation laws, gives the same two activation energies, 0.0727 and 0.7273 eV.

The difference comes from the momentum that the final carrier must hold. At threshold ε' = Eg + E_a, which is 0.873 eV for the electron and 1.527 eV for the hole. From k' = √(2m_f ε')/ħ, with m_f here in kilograms, the wavevectors are 1.07 nm⁻¹ and 4.48 nm⁻¹. A light carrier holds a large energy with little momentum, and in CHCC a heavy hole can supply most of that momentum cheaply. In CHHH the final carrier is itself heavy, so about four times as much momentum is needed.

When m_h → ∞ at fixed m_c, E_a(CHCC) → 0, because an infinitely heavy hole supplies any momentum at no cost in energy. At the same time E_a(CHHH) → Eg. When m_h = m_c, the symmetry between electrons and holes requires the two activation energies to be equal, and the formulas give Eg/2 for both.

**(d) The reverse process is impact ionisation: one energetic carrier creates an electron–hole pair and remains in its band. Find the threshold kinetic energies for an electron and for a heavy hole. Relate them to the rates of recombination and generation in equilibrium.**

*Answer.* Reversing the process leaves the conservation laws unchanged. The energetic carrier has ε' = Eg + K, and K cannot be less than E_a, so the threshold is Eg + E_a:

E_th(electron) = Eg (2m_c + m_h)/(m_c + m_h) = 0.873 eV

E_th(hole) = Eg (m_c + 2m_h)/(m_c + m_h) = 1.527 eV.

Since the activation energies sum to Eg, the thresholds sum to 3Eg = 2.40 eV.

The two kinds of energy belong to different questions. E_a governs recombination when the carrier densities are given. The CHCC rate is C n²p, where n and p are the electron and hole densities, and C contains exp(−E_a/kT), as part (e) shows. In equilibrium np = N_c N_v exp(−Eg/kT), where N_c and N_v are the effective densities of states. The recombination rate per electron is then

C n²p/n = C np ∝ exp[−(Eg + E_a)/kT],

apart from powers of T. This matches the Boltzmann factor of an electron at the ionisation threshold, as it must if generation and recombination balance.

**(e) Assume a constant matrix element and empty final states. Derive the temperature dependence of the Auger coefficient for kT ≪ E_a, with the gap held fixed. Find the slope that an Arrhenius plot would show at 300 K, and compare the two processes at that temperature.**

*Answer.* For nondegenerate carriers each occupation is a density times a normalised Boltzmann factor. The rate divided by n²p (or by np² for CHHH) is therefore proportional to the thermal average

W = ⟨δ(Q + K − ε')⟩.

From part (b), Q + K − ε' = Q + ε_rel − rU, so the distributions of U and ε_rel are needed. Define the vectors s_i = ħk_i/√(2m_i), for which K = Σs_i². The combination Σ√(m_i/M) s_i has coefficients whose squares sum to 1, and its square is U. An orthogonal change of variables thus splits the nine components into three that carry U and six that carry ε_rel. In d dimensions the volume element at squared radius E is proportional to E^(d/2−1) dE. The densities are therefore proportional to U^(1/2) and ε_rel², each times its Boltzmann factor. Normalising with Γ(3/2) = √π/2 and Γ(3) = 2,

W = ∫∫ dU dε_rel (2/√π) U^(1/2) (ε_rel²/2) (kT)^(−9/2) exp[−(U + ε_rel)/kT] δ(Q + ε_rel − rU).

The delta function sets ε_rel = rU − Q = r(U − E_a), which is non-negative only for U ≥ E_a. Put U = E_a + u. Then ε_rel = ru, the exponent contains U + ε_rel = E_a + (1 + r)u, and

W = (r²/√π) (kT)^(−9/2) exp(−E_a/kT) ∫₀^∞ du (E_a + u)^(1/2) u² exp[−(1 + r)u/kT].

The integral is dominated by u of order kT/(1 + r). At low temperature u can be dropped beside E_a, and the remaining integral is 2(kT)³/(1 + r)³. Hence

W ≈ [2r² √E_a / (√π (1 + r)³)] (kT)^(−3/2) exp(−E_a/kT).

As a check on the integral before this last approximation, 3.2 million sets of thermal wavevectors were drawn for each process at kT = E_a/2.8. Those conserving energy to within ±0.25 kT were counted. The sampled W was 0.989 of the integral for CHCC and 0.997 for CHHH.

The Arrhenius slope is S = −d ln W/d(1/kT). With β = 1/kT, ln W = (3/2) ln β − βE_a + constant, so

S ≈ E_a − (3/2) kT.

At 300 K this gives 0.0727 − 0.0388 = 0.034 eV for CHCC and 0.688 eV for CHHH. The full integral gives 0.035 and 0.689 eV. The small excess in each case comes from the neglected u. Expanding the square root to first order, with mean u = 3kT/(1 + r), multiplies W by 1 + 3kT/[2(1 + r)E_a]. This adds 3(kT)²/[2(1 + r)E_a] to S, which is about 0.001 eV for either process. In this model the measured slope for CHCC would thus be about half the activation energy, because the power of T is not negligible when E_a is under 3kT.

The exponential factors differ greatly:

exp(−E_a/kT) = 0.060 for CHCC and 6.1 × 10⁻¹³ for CHHH.

Their ratio is exp(−0.6545/0.02585) = 1.0 × 10⁻¹¹. This is not yet the ratio of the Auger coefficients. The low-temperature prefactor r²√E_a/(1 + r)³, with r = 11 for CHCC and 1.1 for CHHH, favours CHHH by a factor of about 6, and the true matrix elements differ too. For comparable matrix elements, though, the CHHH coefficient remains about ten orders of magnitude smaller in this model.

**(f) These parameters resemble those of a bulk InGaAsP laser layer emitting near 1.55 μm. Estimate separately how E_a changes if:**

**(i) the electrons obey ε(1 + αε) = ħ²k²/2m_c, with α = (1 − m_c)²/Eg;**

**(ii) the electron density is 2 × 10¹⁸ cm⁻³, for which the Fermi level at 300 K lies F = 0.111 eV above the conduction-band edge;**

**(iii) the final hole may enter the split-off band, whose edge lies Δ = 0.33 eV below the valence-band top and whose mass is m_s = 0.15.**

**Then judge how far the results of part (c) apply to such a laser.**

*Answer.* (i) Here α = 0.95²/0.80 = 1.128 eV⁻¹. The initial electrons have small energies, so their nonparabolicity may be neglected in an estimate. The least initial energy for a given P is still ħ²P²/2M, and ħ²P²/2m_c is M/m_c = 12 times as large. At threshold K = ε' − Eg, so, with x = ε' in eV,

12(x − 0.80) = x(1 + 1.128x)

1.128x² − 11x + 9.6 = 0

x = [11 − √(121 − 43.3)]/2.256 = 0.969.

The smaller root is taken because the process is allowed between the two roots and K = x − 0.80 rises with x. Thus E_a ≈ 0.169 eV. Minimising with the nonparabolic law for all the electrons gives 0.168 eV, more than twice the parabolic value. At a given energy the final electron now holds more momentum, which the initial carriers must supply. At 300 K the exponential factor falls by exp[−(0.1684 − 0.0727)/0.02585], to about 1/40 of its parabolic value. The prefactor grows at the same time, so the full thermal average W of part (e) falls less, to about 1/11. The value 0.168 eV also depends on the band law, which is used here nearly 1 eV above the band edge. Three-band Kane models with the same Eg, Δ, m_c and m_h give 0.26, 0.16 and 0.13 eV for split-off masses of 0.13, 0.15 and 0.17.

(ii) The effective density of states is N_c = 2.8 × 10¹⁷ cm⁻³, so n/N_c ≈ 7 and the electrons are strongly degenerate. Boltzmann statistics fail for them. Treat the Fermi edge as sharp: electrons up to F are then present without thermal excitation, and the cost is the hole's energy plus any electron energy above F. Let both electrons have energy F and let all wavevectors be parallel. Since ħk = √(2mε), the conservation laws give

[2√(m_c F) + √(m_h ε_h)]²/m_c = Eg + 2F + ε_h.

Expanding the square and using m_h/m_c = 10,

4F + 4√(10F ε_h) + 10ε_h = Eg + 2F + ε_h

9ε_h + 4√(10F) √ε_h = Eg − 2F.

With F = 0.1106 eV and y = √ε_h this is 9y² + 4.207y − 0.579 = 0. Its positive root is y = 0.111, so ε_h = 0.012 eV. A search over both electron energies from 0 to 0.3 eV, in steps of 0.0005 eV, confirms that the least cost lies at F to within about 0.001 eV. This cost is below kT, and the real Fermi edge is itself smeared over a few kT. The value shows how far filling the band lowers the least energy cost when the edge is sharp. It is not the slope of an Arrhenius plot at 300 K, and it does not give the change in the Auger coefficient. With Fermi–Dirac electrons at this density in the parabolic band, W rises by only about 5%, and the Arrhenius slope at fixed density falls from 0.035 to 0.023 eV. The value F = 0.111 eV holds for the parabolic band; the nonparabolic law of (i) gives 0.095 eV at the same density.

(iii) The final hole's kinetic energy is measured from the split-off edge, so the energy released into kinetic energy is Q = Eg − Δ = 0.47 eV. The initial carriers are those of CHHH, with M = 1.05, and m_f = m_s. The formula of part (b) gives

E_a = 0.47 × 0.15/(1.05 − 0.15) = 0.078 eV.

This is about a ninth of the CHHH value. The final hole lies 0.55 eV inside the split-off band, where a parabolic mass is only a rough guide: a three-band Kane model with the same band-edge masses gives 0.062 eV. The split-off band lets a lighter final carrier take the energy, and its offset Δ leaves less energy to be turned into motion, so hole-excited Auger recombination is not frozen out even though CHHH is.

*Judgement.* The gap corresponds to a wavelength of 1550 nm. The masses, Δ and the density are rough typical values for this kind of laser, and none is meant to be unusual. Of the corrections estimated here for CHCC, the largest comes from the nonparabolic conduction band, which raises the threshold from 0.073 eV to about 0.17 eV and lowers W at 300 K about elevenfold. Degeneracy lowers the sharp-edge cost to about 0.01 eV but raises W only modestly, by about 5% in the parabolic band and by about 40% in the nonparabolic one. With both effects included, W is about 0.12 of its dilute parabolic value. The value 0.073 eV is thus a result for dilute carriers in parabolic bands, not a prediction of a laser's measured activation energy.

The CHHH value has a different weakness. Its final wavevector, 4.48 nm⁻¹, is 0.42 of 2π/a for a lattice constant a of about 0.587 nm. This is well away from the zone centre, where a single parabolic mass need not hold. The result remains useful as a sign that CHHH has a large threshold, but 0.73 eV should not be taken as the value for a real crystal.

Two other changes, in the hole mass and in the temperature, alter the CHCC value less than nonparabolicity does over the ranges tried here. They still change W by 25 to 30%, more than degeneracy does in the parabolic band. Raising the heavy-hole mass from 0.4 to 0.6 takes the CHCC value from 0.089 to 0.062 eV and the CHHH value from 0.71 to 0.74 eV. The real heavy-hole mass depends on direction and can lie outside this range, so these figures do not bound the effect of anisotropy. Warming to 350 K at a rough −0.35 meV/K reduces the gap to 0.78 eV and, with the masses held fixed, the activation energies to 0.071 and 0.71 eV. Phonon-assisted Auger recombination has been left out altogether. A phonon can supply momentum at little cost in energy, which relaxes the constraint from which both thresholds arise.

The numerical output below lists the main computed values.

Calculated quantities

```
Gap: 0.80 eV
Electron mass: 0.05 m_e; heavy-hole mass: 0.50 m_e
Temperature: 300 K; kT: 0.02585 eV
Photon wavelength at the gap: 1550 nm
CHCC total initial mass M: 0.60 m_e
CHCC activation energy, formula: 0.0727 eV
CHCC activation energy, minimised: 0.0727 eV
  initial carrier of mass 0.05 m_e: 0.0061 eV
  initial carrier of mass 0.05 m_e: 0.0061 eV
  initial carrier of mass 0.50 m_e: 0.0606 eV
CHCC final carrier energy: 0.8727 eV
CHCC final wavevector: 1.070 1/nm
CHCC final/initial speed ratio: 12.00
CHCC sampled/integrated phase space: 0.989
CHCC Arrhenius slope at 300 K: 0.0350 eV
CHHH total initial mass M: 1.05 m_e
CHHH activation energy, formula: 0.7273 eV
CHHH activation energy, minimised: 0.7273 eV
  initial carrier of mass 0.50 m_e: 0.3463 eV
  initial carrier of mass 0.50 m_e: 0.3463 eV
  initial carrier of mass 0.05 m_e: 0.0346 eV
CHHH final carrier energy: 1.5273 eV
CHHH final wavevector: 4.477 1/nm
CHHH final/initial speed ratio: 2.10
CHHH sampled/integrated phase space: 0.997
CHHH Arrhenius slope at 300 K: 0.6891 eV
Sum of activation energies: 0.8000 eV
Sum of ionisation thresholds: 2.4000 eV
Activation ratio CHHH/CHCC: 10.00
exp(-E_a/kT) for CHCC: 6.001e-02
exp(-E_a/kT) for CHHH: 6.058e-13
Exponential factor ratio CHHH/CHCC: 1.01e-11
Kane nonparabolicity: 1.128 1/eV
CHCC activation with Kane band: 0.1684 eV
Assumed carrier density: 2.0e+18 cm^-3
Effective densities N_c, N_v: 2.81e+17, 8.87e+18 cm^-3
Electron Fermi level above band edge: 0.1106 eV
CHCC sharp-Fermi-edge activation: 0.0124 eV
Split-off energy: 0.33 eV; mass: 0.15 m_e
CHHS activation energy: 0.0783 eV
Hole mass 0.4 m_e: CHCC 0.0889, CHHH 0.7111 eV
Hole mass 0.6 m_e: CHCC 0.0615, CHHH 0.7385 eV
Assumed gap slope: -0.35 meV/K
Gap at 350 K: 0.7825 eV
At that gap: CHCC 0.0711, CHHH 0.7114 eV
Lattice constant: 0.587 nm; 2 pi/a: 10.70 1/nm
CHHH final wavevector / (2 pi/a): 0.418
```
